APPENDIX: THE LUCKY-ELECTRON IONISATION COEFFICIENT AND ITS USE IN AN n-MOSFET

1. Conventions and premises

The ionisation coefficient α is the mean number of electron–hole pairs that one electron creates per unit displacement along the electric force. The elementary charge is e > 0 and the field strength is F > 0, so the force on the electron has magnitude eF. The coordinate x increases along this force. Energies are kinetic energies measured from the conduction-band edge. The ionisation threshold is E_i.

The derivation rests on five premises.

(P1) The field is uniform and constant. A displacement x along the force raises the kinetic energy by eFx.

(P2) The electron emits phonons of energy E_R < E_i. The mean free path for emission is λ, independent of energy. Phonon absorption and scattering between carriers are left out.

(P3) Above E_i the electron can also create a pair. The mean free path for this process is λ_i = rλ, with r independent of energy. The two processes are independent. Creating a pair costs the electron the energy E_i.

(P4) Each scattering event, of either kind, starts a new trial, which ends at the next scattering event. The chance that a trial reaches E_i is set equal to the chance for an electron that starts at rest. Successive trials are independent.

(P5) The energy of the electron stays bounded in the long run. Averaged over a long displacement, the work done by the field therefore equals the energy lost in scattering.

Premise P4 is a closure. It assigns a chance of success to each trial and does not say that an emission removes all the kinetic energy. The energy removed by an emission is E_R, and this value enters the energy balance. Section 6 shows which part of the result depends on this choice.

2. The chance of reaching the threshold

An electron that starts at rest moves along the force, so its path length equals its displacement x. Let Q(x) be the probability that it has not scattered before x. Below the threshold only phonon emission acts, and P2 gives

dQ/dx = −Q/λ, with Q(0) = 1.

The solution is Q(x) = exp(−x/λ). By P1 the electron reaches E_i at the distance

d = E_i/(eF).

The chance of reaching the threshold without a collision is therefore

Q(d) = exp(−u), with u = E_i/(eFλ).

3. The chance of creating a pair

Above the threshold the total scattering probability per unit path is 1/λ + 1/(rλ). Let s be the path length travelled since the threshold was reached. The next event is a pair creation between s and s + ds with probability

exp[−s(1/λ + 1/(rλ))] ds/(rλ).

Integration over s from 0 to ∞ gives

[1/(rλ)] / [1/λ + 1/(rλ)] = 1/(1 + r).

If a phonon is emitted first, the trial ends by P4. A trial thus ends in pair creation with probability

p = exp(−u)/(1 + r).   (A)

4. The energy balance

By P4 the trials are independent and share the same p. The probability that exactly n phonon emissions lie between two successive pair creations is p(1 − p)ⁿ. Their mean number is

Σ n p(1 − p)ⁿ = (1 − p)/p, summed over n = 0, 1, 2, …

Between two pair creations the electron loses on average E_R(1 − p)/p to phonons. It also loses E_i to one pair. The mean displacement between pair creations is 1/α by definition, and the work done over it is eF/α. Premise P5 equates work and loss:

eF/α = E_i + E_R(1 − p)/p.

Solving for α gives

α = eFp / [(1 − p)E_R + pE_i].   (B)

Inserting (A) and dividing numerator and denominator by p turns this into

α = eF / [E_i − E_R + (1 + r)E_R exp(u)].   (C)

One trial in 1/p creates a pair, so the number of trials per unit displacement is α/p. By (B) this is eF/[(1 − p)E_R + pE_i], which tends to eF/E_R as p → 0. When pair creation is rare, the phonons take up the work of the field, and the mean displacement per emission is E_R/(eF).

5. Shockley's form

Define

α_S = [eF/(rE_R)] exp[−E_i/(eFλ)].   (D)

Division by (C) gives

α_S/α = 1 + 1/r + [(E_i − E_R)/(rE_R)] exp(−u).   (E)

The coefficient α reduces to α_S when both corrections in (E) are small compared with 1. The two conditions are r ≫ 1 and rE_R exp(u) ≫ E_i − E_R. Under them, (D) is the Shockley lucky-electron coefficient. Its factors have separate origins: eF/E_R counts the trials per unit displacement, exp(−u) is the chance that a trial reaches the threshold, and 1/r is the chance that it then creates a pair.

The Chynoweth form is α = a exp(−b/F) with constants a and b. The exponential in (D) has this shape, with b = E_i/(eλ), while the prefactor in (D) is proportional to F. The constants that reproduce the value and slope of (D) at a chosen field F follow from its logarithm. With y = 1/F,

ln α_S = constant − ln y − by,

d(ln α_S)/dy = −1/y − b = −(F + b).

The matching Chynoweth constants at this field are therefore

b_C = b + F,

a_C = exp(1) · eF/(rE_R).

The second follows from a_C exp(−b_C/F) = α_S, because b_C/F = b/F + 1.

6. What the trial rule determines

The trial rule can be compared with a different closure, in which each scattering event brings the electron to rest. The mean displacement D per trial is then the integral of the survival probability along the flight. The part below the threshold contributes λ[1 − exp(−u)]. The part above it contributes exp(−u) times the total mean free path λr/(1 + r). The sum is

D = λ[1 − exp(−u)] + exp(−u) λr/(1 + r) = λ[1 − exp(−u)/(1 + r)] = λ(1 − p).

Each trial still succeeds with probability p, so the coefficient of this second model is

α₀ = p/[λ(1 − p)].

Equation (B) then gives

α/α₀ = eFλ(1 − p)/[(1 − p)E_R + pE_i] → eFλ/E_R as p → 0.

Both closures contain the same factor exp[−E_i/(eFλ)]. They differ in the prefactor, because they assign different energy losses to a collision. The exponent of (D) thus comes from the collision-free flight, and the factor eF/E_R comes from the energy balance.

7. Two thresholds in an n-MOSFET

The same count applies to the high-field region beside the drain. Two threshold voltages are needed: φ_i = E_i/e for pair creation, and φ_b for the barrier between the channel and the gate oxide. The further premises are as follows.

(M1) The region has length L and uniform field F. The voltage across it is V = FL, with V > φ_b > φ_i. The field is zero beyond its drain end.

(M2) An electron current I_d enters the region. Trials start throughout the region with the density eF/E_R per electron and unit displacement, which is the limit p → 0 of Section 4.

(M3) Each hole created by these electrons flows to the substrate and forms the current I_sub. Secondary carriers create no further pairs.

(M4) An electron that reaches the energy eφ_b in the region without scattering enters the gate with probability P. Both P and φ_b are independent of F. The gate current I_gate is small enough to leave I_d unchanged along the region.

A trial that starts at x can reach a threshold φ inside the region if x + φ/F ≤ L. The number of such trials per electron is

(eF/E_R)(L − φ/F) = e(V − φ)/E_R.

For pair creation the success probability is (A). An electron that passes E_i and leaves the region before scattering keeps its energy in the field-free drain, so the competition of Section 3 still gives 1/(1 + r). Hence

I_sub/I_d = {e(V − φ_i)/[(1 + r)E_R]} exp[−φ_i/(Fλ)].   (F)

For gate injection the electron must reach the higher energy eφ_b. Phonon emission acts over the whole distance φ_b/F. Pair creation acts as well over the last part, of length (φ_b − φ_i)/F. The collision-free probability is therefore

exp[−φ_b/(Fλ) − (φ_b − φ_i)/(rFλ)] = exp[−mφ_i/(Fλ)],

with the exponent ratio

m = φ_b/φ_i + (φ_b − φ_i)/(rφ_i).   (G)

Multiplying by the number of trials and by P gives

I_gate/I_d = P [e(V − φ_b)/E_R] exp[−mφ_i/(Fλ)].   (H)

Equation (F) can be solved for the exponential:

exp[−φ_i/(Fλ)] = [(1 + r)E_R/(e(V − φ_i))] (I_sub/I_d).

Raising this to the power m and inserting it in (H) eliminates the field from the exponential:

I_gate/I_d = P [e(V − φ_b)/E_R] [(1 + r)E_R/(e(V − φ_i))]^m (I_sub/I_d)^m.   (I)

At fixed V the factors in front do not depend on F. A change of F, accompanied by the change L = V/F, then moves the two current ratios along the power law

I_gate/I_d ∝ (I_sub/I_d)^m.

For r → ∞, pair creation on the way to the barrier drops out of (G), and the exponent becomes φ_b/φ_i:

I_gate/I_d ∝ (I_sub/I_d)^(φ_b/φ_i).   (J)

If L is held fixed instead, V = FL changes with the field and the prefactors change too. Differentiating the logarithms of (H) and (F) with respect to ln F gives the local slope

d ln(I_gate/I_d)/d ln(I_sub/I_d) = [V/(V − φ_b) + mφ_i/(Fλ)] / [V/(V − φ_i) + φ_i/(Fλ)].   (K)

The power law with constant exponent m therefore belongs to the condition of fixed V.

8. Numerical illustration

Consider a model n-MOSFET with an assumed mean free path λ = 9 nm. The other assumed parameters are φ_i = 1.3 V, φ_b = 3.2 V, E_R = 60 meV, r = 20 and P = 0.01. The operating condition is F = 3 × 10⁵ V/cm and V = 5 V, so the region has length L = 167 nm.

The threshold distance is d = 43.3 nm, and u = 4.81. The chance of reaching the threshold without a collision is exp(−u) = 0.00811. Shockley's form (D) gives α_S = 2030 cm⁻¹, and the full balance (C) gives α = 1920 cm⁻¹. Their ratio is 1.06, so the two corrections in (E) together amount to less than a tenth.

The energy eFλ gained over one mean free path is 0.270 eV, which exceeds E_R. By Section 6, the prefactor from the energy balance is then larger than that of the model with complete energy loss, by the factor eFλ/E_R = 4.50 in the limit p → 0.

Equation (F) gives the substrate-current ratio I_sub/I_d = 0.0238. With the exponent m = 2.53 from (G), equation (H) gives I_gate/I_d = 1.50 × 10⁻⁶. The limiting exponent φ_b/φ_i is 2.46.

Now let the field fall to 2.5 × 10⁵ V/cm at the same V, which lengthens the region to 200 nm. The ratios become I_sub/I_d = 0.00909 and I_gate/I_d = 1.31 × 10⁻⁷. The substrate ratio has been multiplied by 0.382 and the gate ratio by 0.0871. The second factor is the first raised to the power m, as (I) requires. At the original field, a change of F at fixed L would give the local slope 2.43 by (K).